# The Clausius–Mossotti permittivity and its sensitivity near the divergence

## Definitions and conventions

SI units are used. A dielectric contains $N=1/v$ identical polarizable units per volume, where $v$ is the volume of one unit. Each unit carries the dipole moment

$$p=\alpha E_{\rm loc},\qquad P=Np=N\alpha E_{\rm loc}, \tag{1}$$

where $\alpha$ is the static polarizability, $P$ the polarization, and $E_{\rm loc}$ the field at a site due to everything except the dipole on that site. The macroscopic field $E$ is the microscopic field, including that of all the dipoles, averaged over a volume containing many units; in a uniform film between plates it is voltage divided by thickness. The relative permittivity $\varepsilon$ is defined by

$$P=\varepsilon_0(\varepsilon-1)E. \tag{2}$$

The polarizability per volume enters through the dimensionless number

$$x=\frac{N\alpha}{3\varepsilon_0}=\frac{4\pi}{3}\,\frac{\alpha'}{v},\qquad \alpha'=\frac{\alpha}{4\pi\varepsilon_0}, \tag{3}$$

where $\alpha'$ is the polarizability volume.

The static $\alpha$ includes electronic polarization and ionic displacement. For rigid ions $\pm q$ joined by a short-range spring $k$, the relative displacement $u$ obeys $ku=qE_{\rm loc}$, so the dipole $qu$ adds $q^2/k$ to $\alpha$.

**Assumptions.**

- (A) The units act on one another as point dipoles.
- (B) The response is linear, with $\alpha$ independent of the field.
- (C) Every dipole site has cubic symmetry: twofold axes along the three cube axes and threefold axes along the body diagonals.
- (D) The polarization is uniform, and the unpolarized state is stable, which requires at least $0<x<1$.

## The local field

**Lemma 1.** Cut an imaginary sphere around a site, large compared with the lattice spacing and small compared with the specimen. The matter outside it and the external charges together produce at the centre the field $E+P/(3\varepsilon_0)$.

*Proof.* The matter outside the sphere is far enough away to be treated as a continuum. Uniform polarization has no volume charge, so the continuum acts through its surface charges. Those on the outer surface of the specimen, together with the charges on the electrodes, produce $E$. Cutting out the sphere adds the charge on the cavity wall.

Let $P$ point along $z$, and let $\hat r$ be the direction from the centre to a wall element at polar angle $\theta$. The normal leading out of the dielectric points into the cavity, so it is $-\hat r$. The surface charge density is therefore $\sigma=-P\cos\theta$. A charge $\sigma\,dA$ at distance $R$ gives at the centre a field along $-\hat r$, with $z$ component

$$dE_z=-\cos\theta\,\frac{\sigma\,dA}{4\pi\varepsilon_0R^2}
=\frac{P\cos^2\theta}{4\pi\varepsilon_0}\,\sin\theta\,d\theta\,d\varphi .$$

The two minus signs cancel, and $R$ drops out because $dA=R^2\sin\theta\,d\theta\,d\varphi$. The integral over $\varphi$ gives $2\pi$, so

$$E_{\rm wall}=\frac{P}{2\varepsilon_0}\int_0^\pi\cos^2\theta\,\sin\theta\,d\theta
=\frac{P}{2\varepsilon_0}\cdot\frac23=\frac{P}{3\varepsilon_0}.$$

The transverse components cancel on integration over $\varphi$. ∎

**Lemma 2.** Under (C), equal parallel dipoles inside the sphere produce no field at its centre.

*Proof.* Their field is $E_a=(4\pi\varepsilon_0)^{-1}\sum_bT_{ab}\,p_b$ with

$$T_{ab}=\sum_{\mathbf r\ne0}\frac{3r_ar_b-r^2\delta_{ab}}{r^5}. \tag{4}$$

The twofold rotation about $z$ changes the signs of $x$ and $y$. It therefore reverses $T_{xz}$ and $T_{yz}$, which must vanish because the lattice is unchanged. The rotation about $x$ removes $T_{xy}$ likewise. A threefold rotation permutes the axes, so $T_{xx}=T_{yy}=T_{zz}$. The trace is zero, since $3r^2-3r^2=0$ in every term. Hence each diagonal element vanishes too. ∎

Adding the two results gives the Lorentz field

$$E_{\rm loc}=E+\frac{P}{3\varepsilon_0}. \tag{5}$$

**Remark (several kinds of ion).** In the fluorite structure both the cation and the anion sites satisfy (C), and Lemma 2 applies to each sublattice seen from each site. All ions then feel the same field (5), so $N\alpha$ is the sum of their polarizabilities per volume. In a cubic perovskite the crystal is cubic but the oxygen site is not. The sum over the small cations, taken at an oxygen site along the cation–oxygen axis, is about $30/a^3$ for cube edge $a$, not zero. The single-field formula below then does not follow.

## The permittivity

**Theorem 1 (Clausius–Mossotti).** Under (A)–(D),

$$\frac{\varepsilon-1}{\varepsilon+2}=x,\qquad \varepsilon=\frac{1+2x}{1-x}. \tag{6}$$

*Proof.* Insert (5) into (1) and use $N\alpha=3\varepsilon_0x$:

$$P=3\varepsilon_0x\left(E+\frac{P}{3\varepsilon_0}\right)=3\varepsilon_0xE+xP .$$

Collecting $P$ on the left gives $(1-x)P=3\varepsilon_0xE$. Comparison with (2) yields

$$\varepsilon-1=\frac{3x}{1-x}. \tag{7}$$

Adding 1 gives $\varepsilon=(1-x+3x)/(1-x)$, the second form of (6). Adding 3 to (7) gives

$$\varepsilon+2=\frac{3x+3-3x}{1-x}=\frac{3}{1-x}. \tag{8}$$

Dividing (7) by (8) gives the first form. ∎

**Remark (feedback).** The relation $P=3\varepsilon_0xE+xP$ can be solved by iteration. The field $E$ alone induces $3\varepsilon_0xE$. The extra local field of this polarization induces $x$ times as much again, and so on:

$$\varepsilon-1=3x\,(1+x+x^2+\cdots).$$

In a dilute medium the first term suffices and $\varepsilon\simeq1+3x$. As $x\to1$ each round is almost as large as the one before, and the sum diverges.

**Numerical test without the Lorentz field.** Take 31 (001) planes of an fcc lattice of dipoles in a perpendicular applied field $E_0$. Sum the dipole fields plane by plane and solve for all the moments. In the interior $E=E_0-P/\varepsilon_0$. Since the displacement is continuous, $E/E_0=1/\varepsilon$. For $x=0.91903$ the slab gives $\varepsilon=35.053$ and (6) gives $35.052$. The slab's $1/\varepsilon$ passes through zero at $x=0.999999$, in agreement with the predicted $x=1$ within the accuracy of the sums.

## Response to a small change

**Theorem 2.** Let $N\alpha$ change by the factor $1+\delta$, with (A)–(D) still valid. The new permittivity $\varepsilon'$ satisfies

$$\varepsilon'+2=\frac{\varepsilon+2}{1-\delta/\delta_c},\qquad \delta_c=\frac{3}{\varepsilon-1}, \tag{9}$$

for $\delta<\delta_c$. Equivalently,

$$\frac{\varepsilon'-\varepsilon}{\varepsilon}=\frac{g\,\delta}{1-\delta/\delta_c},\qquad
g=\frac{(\varepsilon-1)(\varepsilon+2)}{3\varepsilon}. \tag{10}$$

*Proof.* By (8), $\varepsilon'+2=3/(1-x-x\delta)$. Factor the denominator:

$$1-x-x\delta=(1-x)\left(1-\frac{x}{1-x}\,\delta\right).$$

Equation (7) gives $x/(1-x)=(\varepsilon-1)/3=1/\delta_c$, which proves (9). Subtract $\varepsilon+2$ from both sides of (9):

$$\varepsilon'-\varepsilon=(\varepsilon+2)\left(\frac{1}{1-\delta/\delta_c}-1\right)
=(\varepsilon+2)\,\frac{\delta/\delta_c}{1-\delta/\delta_c}.$$

Division by $\varepsilon$, with $1/\delta_c=(\varepsilon-1)/3$ in the numerator, gives (10). ∎

For $|\delta|\ll\delta_c$ the relative change is $g\delta$, so $g$ is the logarithmic derivative $d\ln\varepsilon/d\ln x$. Multiplying out,

$$g=\frac{\varepsilon^2+\varepsilon-2}{3\varepsilon}=\frac{\varepsilon}{3}+\frac13-\frac{2}{3\varepsilon}. \tag{11}$$

At large $\varepsilon$ the gain approaches $\varepsilon/3$. At small $x$ it tends to $\varepsilon-1$, which is small: most of the permittivity is then that of vacuum. The relative change of $\varepsilon$ exceeds that of $N\alpha$ when $g>1$, that is, when $\varepsilon^2-2\varepsilon-2>0$ or $\varepsilon>1+\sqrt3$. High sensitivity is thus a property of the region near the divergence, not of the formula in general.

The change may come from either factor of $N\alpha$. If $\alpha$ changes by the factor $1+\delta_\alpha$ and $v$ by $1+\delta_v$, then $1+\delta=(1+\delta_\alpha)/(1+\delta_v)$. Compression helps if $\alpha$ does not fall by as much as $v$.

The same gain acts on errors. A small relative uncertainty in $N\alpha$ becomes a relative uncertainty about $g$ times as large in $\varepsilon$, so near $x=1$ the formula cannot predict a large permittivity accurately from rough inputs.

## Lower symmetry

**Proposition 3.** Let the dipoles form a lattice with one per cell, with the field along a principal axis of $T$. Write $E_{\rm loc}=E+\gamma P/\varepsilon_0$. Then

$$\frac{1}{\varepsilon-1}=\frac{1}{3x}-\gamma,\qquad \gamma_1+\gamma_2+\gamma_3=1. \tag{12}$$

*Proof.* Equation (1) gives $P=3x(\varepsilon_0E+\gamma P)$. Dividing by $3xP$ gives $1/(3x)=\varepsilon_0E/P+\gamma$, and $\varepsilon_0E/P=1/(\varepsilon-1)$ by (2). For the sum rule, the dipoles inside the sphere now add $T_{aa}p/(4\pi\varepsilon_0)$ to the local field. With $p=vP$ this means $\gamma_a=\tfrac13+vT_{aa}/(4\pi)$. The trace of $T$ is zero, so the three factors add up to 1. ∎

Differentiating (12) at fixed $x$ gives $-d\varepsilon/(\varepsilon-1)^2=-d\gamma$, or $d\varepsilon=(\varepsilon-1)^2d\gamma$. Large permittivity therefore amplifies small departures from cubic symmetry as well. The cause is visible in (12): $1/(\varepsilon-1)$ is the small difference of two larger numbers.

## What the divergence means

**Proposition 4.** In a uniform polarization mode without macroscopic field, the energy per dipole is

$$U=\frac{p^2}{2\alpha}(1-x). \tag{13}$$

*Proof.* Inducing a dipole $p$ costs $p^2/(2\alpha)$. The interaction with the other dipoles is $-\tfrac12pE_{\rm loc}$, where the factor $\tfrac12$ prevents each pair from being counted twice. With $E=0$, (5) gives $E_{\rm loc}=p/(3\varepsilon_0v)$. Thus

$$U=\frac{p^2}{2\alpha}-\frac{p^2}{6\varepsilon_0v}
=\frac{p^2}{2\alpha}\left(1-\frac{\alpha}{3\varepsilon_0v}\right),$$

and the last fraction is $x$. ∎

The condition $E=0$ holds for a film between ideal short-circuited electrodes, and for a long-wavelength wave polarized across its direction of travel. The restoring force of the uniform mode vanishes at $x=1$. Beyond that point the unpolarized state is unstable, and the negative $\varepsilon$ that (6) would give is not the permittivity of any stable state. Terms beyond the linear response must then limit the polarization.

**Remark (competing patterns).** Condition $x<1$ is necessary for stability but may not be sufficient, because dipoles can also order in non-uniform patterns. If a pattern has an internal field $r$ times that of the uniform mode at equal dipole amplitude, $x$ in (13) is replaced by $rx$. For an fcc lattice, sampled at eight wavevectors along each reciprocal axis, the largest non-uniform value is $r=0.9798$. On this sample the uniform mode softens first. The number itself depends on the mesh: long-wavelength transverse waves have $r$ approaching 1 from below, so finer meshes give values closer to 1, and $0.9798$ is not a margin of stability. For a simple cubic lattice $r=1.2781$ occurs, so stability is lost by $x=0.7824$. A simple cubic lattice of isotropic point dipoles cannot approach the divergence at $x=1$ from a stable state. The fcc result holds for one dipole per lattice point. It does not carry over to fluorite with polarizable cations and anions: the anions form a simple cubic lattice, and stability then depends on how the polarizability is divided between the ions. If the cation carries between about one third and four fifths of the polarizability of a formula unit, point dipoles on both kinds of site are already unstable at the value of $x$ used in the example below; outside this range they need not be. The single effective dipole used there is therefore a simplification, not a description of the separate ions.

## Worked example: a memory-capacitor film

Take a film of thickness $t=6.0$ nm at 0.6 V, hence at 1.00 MV/cm. The rough inputs are $v=0.0335$ nm³ per formula unit and $\alpha'=0.00735$ nm³. The latter is chosen to put $\varepsilon$ in the thirties. The film is modelled by one effective dipole per formula unit on an fcc lattice. From (3) and (6),

$$x=\frac{4\pi(0.00735)}{3(0.0335)}=0.91903,\qquad
\varepsilon=\frac{1+2(0.91903)}{1-0.91903}=35.05 .$$

The local field is $(\varepsilon+2)/3=12.35$ times the macroscopic field, by (2) and (5). The gain and the critical rise are

$$g=\frac{34.05\times37.05}{3\times35.05}=12.0,\qquad
\delta_c=\frac{3}{34.05}=8.81\,\%.$$

For a rise of 2 %, (9) gives

$$\varepsilon'=\frac{37.05}{1-0.02/0.0881}-2=45.9 .$$

The increase is 31.0 %, more than the linear estimate $12.0\times2\,\%=24\,\%$, because the gain itself grows on the way. Rises of 1 % and 5 % give $\varepsilon'=39.8$ and $83.7$. The interior of the dipole slab reproduces all three values to the digits quoted. A medium with $x=0.3$ has $\varepsilon=2.286$ and $g=0.804$; the same 2 % rise increases its permittivity by only 1.62 %. In the film, a volume larger by 5 % at fixed $\alpha$ lowers $\varepsilon$ to 22.05.

The capacitance per area is $C/A=\varepsilon_0\varepsilon/t$. With the bulk permittivity used for the whole film, and at fixed thickness, the 2 % rise takes it from 5.17 to 6.78 µF/cm². The equivalent thickness of silicon dioxide, with permittivity 3.9, is $3.9\,t/\varepsilon$ and falls from 0.668 to 0.509 nm. The initial stored charge is $5.17\times0.6=3.10$ µC/cm².

### Size of the neglected effects

Each effect is applied separately. The pairs of numbers refer to the initial film ($\varepsilon=35.05$) and to the film after the 2 % rise ($\varepsilon=45.93$).

- **Electrode screening.** An assumed 0.06 nm of oxide-equivalent thickness for both electrodes together acts in series with the film. The apparent permittivities become 32.2 and 41.1. This cuts the relative gain from 31 % to about 28 %. The thickness depends strongly on the electrode and its interface: simple Thomas–Fermi screening in a metal with $5\times10^{28}$ electrons per m³ would give about 0.5 nm, and a much larger loss.
- **Surface planes.** A 6 nm film has only about 24 cation planes. Dipoles in the outermost planes lack neighbours on one side and feel a different local field, which the bulk formula leaves out. Near $x=1$ the effect on so thin a film is large and depends on the contact with the electrodes. In the one-dipole model at the initial $x$, the missing neighbours alone raise the capacitance by about 30 %. If the image dipoles in ideal electrodes are included, the capacitance is about four times the bulk value for electrodes half a plane spacing from the outer planes, the unpolarized film is unstable for electrodes slightly closer, and the capacitance is about 30 % below the bulk value at three quarters of a spacing. The capacitances above are therefore bulk estimates.
- **Tetragonal distortion.** The dipole of each formula unit is placed on an fcc cation lattice, and the axis ratio is raised by 2 % at fixed $v$ and $\alpha$. The local-field factor changes from $1/3$ to 0.33191 along the long axis and 0.33405 across it. The permittivities are 33.5 and 43.2 along the axis, and 35.9 and 47.4 across it. These figures show only the effect of the axis ratio in the one-dipole model. In real tetragonal zirconia the oxygen ions are also shifted alternately along the axis, which is left out here and can change the anisotropy much more.
- **Nonlinearity.** Let the restoring force be $ku[1+(u/u_0)^2]$, with an assumed $u_0=0.03$ nm and a rough ionic charge of $5e$. If all the polarization is ionic, the initial shift is about 0.0013 nm. The ratio $P/(\varepsilon_0E)$ then corresponds to permittivities of 34.4 and 44.0. The small-signal permittivity $1+dP/(\varepsilon_0\,dE)$ at this bias is lower, 33.0 and 40.6.
- **Temperature.** A rough volume expansion of $3\times10^{-5}$ K⁻¹ from 300 to 360 K, at fixed $\alpha$, gives 34.3 and 44.7. Expansion also softens the short-range springs, which raises $\alpha$ and can offset or reverse this shift.
- **Breakdown and leakage.** The applied field is one quarter of a rough breakdown field of 4 MV/cm. For a tilted barrier with rough height 1.7 eV and tunnelling mass 0.3 electron masses, tunnelling plus thermionic emission at 360 K gives about $6\times10^{-10}$ A/cm². In 64 ms this removes about $10^{-5}$ of the initial charge. These figures depend exponentially on the rough inputs: a mass of 0.2 gives about $10^{-6}$ A/cm², and a barrier of 1.4 eV about $5\times10^{-8}$ A/cm². Image-force lowering of the barrier, which raises the current by about a factor of ten for an optical permittivity near 5, and current through defects are not included.

### Comparison with real films

The thickness, field and initial permittivity lie in the regime of zirconia-based DRAM capacitors, where permittivities in the thirties or forties and films of several nanometres are typical. The value 83.7 lies well above that range and illustrates the formula, not an expected film. The high-permittivity films are usually tetragonal, and $\alpha$ was chosen here to match their permittivity, so the model illustrates the sensitivity and does not explain the value itself. Real electrodes do not screen perfectly, which with the assumed 0.06 nm moves 35 to 32 and may cost more. Real stacks often also contain a layer of lower permittivity, such as alumina, which reduces the capacitance further and is not sized here. The electron clouds of neighbouring ions overlap, so $\alpha$ is an effective parameter and may itself change with volume, structure and temperature. Raising the density $N$ can therefore be a useful route to higher capacitance, provided that at least three conditions hold: the film is already near the divergence, $\alpha$ does not fall enough to cancel the gain in density, and leakage and breakdown remain acceptable at the chosen thickness. The second condition is demanding: compression stiffens the short-range springs and lowers the ionic part $q^2/k$ of $\alpha$, so the permittivity of a real oxide can also fall when it is compressed. The remaining values are listed in the numerical output.

## Calculated quantities

```
cavity factor by quadrature: 0.333333
fcc local-field factor, lattice sum: 0.333334
fluorite sphere sums, largest (1/a^3): 5.1e-12
perovskite O site, B-ion sum (1/a^3): 30.12
fcc: strongest non-uniform/uniform mode: 0.9798
simple cubic: same ratio: 1.2781
simple cubic: first instability at x = 0.7824
slab: 1/eps vanishes at x = 0.999999
volume per formula unit: 0.0335 nm^3
polarizability volume: 0.00735 nm^3
x: 0.91903
permittivity, formula: 35.052
permittivity, dipole slab: 35.053
local field/macroscopic field: 12.35
gain g, formula: 11.998
gain g, slab finite difference: 11.999
critical rise of N alpha: 8.81 %
rise 1 %: eps = 39.80, change 13.5 %, slab eps = 39.80
rise 2 %: eps = 45.93, change 31.0 %, slab eps = 45.93
rise 5 %: eps = 83.68, change 138.7 %, slab eps = 83.68
weak medium x = 0.3: eps = 2.286, g = 0.804
weak medium, rise 2 %: eps change 1.62 %
5 % larger volume, same alpha: eps = 22.05
film thickness: 6.0 nm; voltage: 0.6 V
macroscopic field: 1.00 MV/cm
start: capacitance 5.17 uF/cm^2, oxide equivalent 0.668 nm
rise 2 %: capacitance 6.78 uF/cm^2, oxide equivalent 0.509 nm
charge density at start: 3.10 uC/cm^2
c/a +2 %: gamma along c 0.33191, across 0.33405
ion charge (rough): 5 e; hardening length (assumed): 0.03 nm
ion shift at start, linear: 0.00126 nm
expansion (rough): 3e-05 1/K, from 300 to 360 K
electrode screening (rough): 0.06 nm oxide equivalent
start: eps along c 33.48, across 35.90
start: eps with hardening 34.35, when warm 34.31
start: apparent eps with electrodes 32.16, local field 12.4 MV/cm
rise 2 %: eps along c 43.23, across 47.42
rise 2 %: eps with hardening 44.00, when warm 44.68
rise 2 %: apparent eps with electrodes 41.09, local field 16.0 MV/cm
breakdown field (rough): 4.0 MV/cm; field/breakdown: 0.25
barrier (rough): 1.7 eV; tunnelling mass (rough): 0.3 m0
tunnel + thermionic current at 360 K: 6.4e-10 A/cm^2
charge fraction lost in 64 ms: 1.3e-05
```
